# The Berkowitz–Parr relation: density response at fixed mean electron number: a numerical check

```python
"""
Berkowitz-Parr relation on a finite-temperature tight-binding chain:

    chi_ij = -s_ij + s_i s_j / S

n_i   mean number of electrons on site i (both spins), grand-canonical state
v_i   site energy;  mu  chemical potential;  T  temperature with k_B = 1
s_ij  softness kernel, -(d n_i / d v_j) at fixed mu
s_i   local softness, (d n_i / d mu) at fixed v
S     global softness, (d N / d mu) at fixed v
chi   linear response, (d n_i / d v_j) at fixed mean electron number N
Energies are in units of the hopping t, responses in units of 1/t.
"""
from functools import reduce
import numpy as np
from scipy.optimize import brentq
from scipy.special import expit, exprel

SITES = 4
HOPPING = 1.0
SITE_ENERGY = np.array([-0.6, 0.0, 0.4, 0.0])
TEMPERATURE = 0.3
COLD = 0.03
MEAN_N = 3.0
REPULSION = 4.0
STEP = 1e-4
UNIT = np.eye(SITES)


# ---------- independent electrons ----------
def orbitals(v):
    h = np.diag(v) - HOPPING * (np.eye(SITES, k=1) + np.eye(SITES, k=-1))
    return np.linalg.eigh(h)


def independent_electrons(T):
    """Return a map v -> (function giving site densities at mu)."""
    def system(v):
        eps, phi = orbitals(v)
        return lambda mu: 2 * (phi**2) @ expit((mu - eps) / T)
    return system


def grand_potential(v, mu, T):
    eps, _ = orbitals(v)
    return -2 * T * np.sum(np.logaddexp(0, (mu - eps) / T))


def kernel_from_levels(v, occupation, slope):
    """Spectral softness kernel; slope holds df/de of each level."""
    eps, phi = orbitals(v)
    gaps = eps[:, None] - eps[None, :] + np.eye(SITES)
    ratio = (occupation[:, None] - occupation[None, :]) / gaps
    np.fill_diagonal(ratio, slope)
    return -2 * np.einsum('ik,jk,il,jl,kl->ij', phi, phi, phi, phi, ratio)


def thermal_kernel(v, mu, T):
    eps, _ = orbitals(v)
    f = expit((mu - eps) / T)
    return kernel_from_levels(v, f, -f * (1 - f) / T)


# ---------- interacting electrons, whole Fock space ----------
def build_fock_space():
    lower = np.array([[0.0, 1.0], [0.0, 0.0]])
    sign = np.diag([1.0, -1.0])
    modes = 2 * SITES
    c = [reduce(np.kron, [sign] * p + [lower] + [np.eye(2)] * (modes - 1 - p))
         for p in range(modes)]
    number = np.array([np.diag(a.T @ a) for a in c])
    hop = np.zeros((2**modes, 2**modes))
    for spin in range(2):
        for i in range(SITES - 1):
            term = c[spin * SITES + i].T @ c[spin * SITES + i + 1]
            hop -= HOPPING * (term + term.T)
    up, down = number[:SITES], number[SITES:]
    return hop, (up + down).T, np.sum(up * down, axis=0)


HOP, SITE_NUMBER, DOUBLE = build_fock_space()
TOTAL = np.rint(SITE_NUMBER.sum(axis=1)).astype(int)


def fock_blocks(v, U):
    """Eigenstates in each sector of fixed electron number."""
    blocks = []
    for count in range(2 * SITES + 1):
        idx = np.flatnonzero(TOTAL == count)
        h = HOP[np.ix_(idx, idx)] + np.diag(
            U * DOUBLE[idx] + SITE_NUMBER[idx] @ v)
        energy, vec = np.linalg.eigh(h)
        blocks.append((count, energy, vec, SITE_NUMBER[idx]))
    return blocks


def flatten(blocks):
    energy = np.concatenate([b[1] for b in blocks])
    count = np.concatenate([np.full(len(b[1]), b[0]) for b in blocks])
    dens = np.concatenate([(b[2]**2).T @ b[3] for b in blocks])
    return energy, count, dens


def gibbs(grand_energy, T):
    w = np.exp(-(grand_energy - grand_energy.min()) / T)
    return w / w.sum()


def interacting_electrons(T, U):
    def system(v):
        energy, count, dens = flatten(fock_blocks(v, U))
        return lambda mu: gibbs(energy - mu * count, T) @ dens
    return system


def kubo_kernel(v, mu, T, U):
    """Softness kernel from the thermal spectral sum over many-body states."""
    blocks = fock_blocks(v, U)
    energy, count, dens = flatten(blocks)
    p = gibbs(energy - mu * count, T)
    mean = p @ dens
    s = np.zeros((SITES, SITES))
    start = 0
    for _, e, vec, occ in blocks:
        prob = p[start:start + len(e)]
        start += len(e)
        x = (e[None, :] - e[:, None]) / T
        weight = prob[:, None] * exprel(-x) / T
        ops = [vec.T @ ((occ[:, i] - mean[i])[:, None] * vec)
               for i in range(SITES)]
        for i in range(SITES):
            for j in range(SITES):
                s[i, j] += np.sum(weight * ops[i] * ops[j])
    return s


# ---------- responses measured from their definitions ----------
def find_mu(density, N):
    return brentq(lambda mu: density(mu).sum() - N, -10.0, 20.0, xtol=1e-14)


def response_fixed_mu(system, v, mu):
    cols = [(system(v + STEP * e)(mu) - system(v - STEP * e)(mu)) / (2 * STEP)
            for e in UNIT]
    return np.array(cols).T


def response_fixed_n(system, v, N):
    cols, mu_slope = [], []
    for e in UNIT:
        plus, minus = system(v + STEP * e), system(v - STEP * e)
        mu_p, mu_m = find_mu(plus, N), find_mu(minus, N)
        cols.append((plus(mu_p) - minus(mu_m)) / (2 * STEP))
        mu_slope.append((mu_p - mu_m) / (2 * STEP))
    return np.array(cols).T, np.array(mu_slope)


def check_relation(system, v, N):
    """Measure every response separately and test how they are connected."""
    density = system(v)
    mu = find_mu(density, N)
    s = -response_fixed_mu(system, v, mu)
    local = (density(mu + STEP) - density(mu - STEP)) / (2 * STEP)
    S = local.sum()
    chi, mu_slope = response_fixed_n(system, v, N)
    per_electron = (density(find_mu(density, N + STEP))
                    - density(find_mu(density, N - STEP))) / (2 * STEP)
    error = np.abs(chi - (-s + np.outer(local, local) / S)).max()
    assert error < 1e-6
    assert np.allclose(s, s.T, atol=1e-6)
    assert np.allclose(s.sum(axis=1), local, atol=1e-6)
    assert np.allclose(mu_slope, local / S, atol=1e-6)
    assert np.allclose(per_electron, local / S, atol=1e-6)
    assert np.allclose(chi.sum(axis=1), 0, atol=1e-6)
    assert np.linalg.eigvalsh((s + s.T) / 2).min() > 1e-3
    modes = np.linalg.eigvalsh(-(chi + chi.T) / 2)
    assert abs(modes[0]) < 1e-6 and modes[1] > 1e-3
    return mu, s, local, S, chi, modes, error


def row(values, digits=5):
    return ' '.join(f'{x + 0.0:.{digits}f}' for x in values)


v = SITE_ENERGY
free = independent_electrons(TEMPERATURE)
mu, s, local, S, chi, modes, error = check_relation(free, v, MEAN_N)
s_levels = thermal_kernel(v, mu, TEMPERATURE)
assert np.allclose(s, s_levels, atol=1e-6)
slope = [(grand_potential(v + STEP * e, mu, TEMPERATURE)
          - grand_potential(v - STEP * e, mu, TEMPERATURE)) / (2 * STEP)
         for e in UNIT]
assert np.allclose(slope, free(v)(mu), atol=1e-6)

print('INDEPENDENT ELECTRONS')
print('site energies (t):', row(v, 2))
print(f'T = {TEMPERATURE} t, mean N = {MEAN_N}, mu = {mu:.5f} t')
print('orbital energies (t):', row(orbitals(v)[0]))
print('site densities (electrons):', row(free(v)(mu)))
for i in range(SITES):
    print(f's row {i + 1} (1/t):', row(s_levels[i]))
print('local softness (1/t):', row(local))
print(f'global softness S = {S:.5f} 1/t')
print('Fukui function s_i/S (no unit):', row(local / S))
for i in range(SITES):
    print(f'chi row {i + 1}, fixed N (1/t):', row(chi[i]))
print('eigenvalues of s (1/t):', row(np.linalg.eigvalsh(s_levels)))
print('eigenvalues of -chi (1/t):', row(np.abs(modes)))
print(f'largest error of the relation = {error:.1e} 1/t')

# A finite rise of the first site energy. To first order the response is the
# change at fixed mu, which also moves electrons between sites, plus refilling.
# Only the sum of the fixed-mu change over sites is net outflow to the reservoir.
def finite_change(rise):
    density = free(v + rise * UNIT[0])
    new_mu = find_mu(density, MEAN_N)
    return density(new_mu) - free(v)(mu), new_mu - mu


RISE = 0.02
outflow = -s_levels[:, 0] * RISE
mu_shift = local[0] / S * RISE
refill = local * mu_shift
direct, direct_mu = finite_change(RISE)
half, _ = finite_change(RISE / 2)
miss = np.linalg.norm(direct - outflow - refill)
miss_half = np.linalg.norm(half - (outflow + refill) / 2)
assert 3.5 < miss / miss_half < 4.5   # the remainder is of second order
print(f'SITE 1 RAISED BY {RISE} t')
print('linear change at fixed mu (electrons):', row(outflow, 6))
print(f'its sum = {outflow.sum():.6f} electrons')
print(f'mu shift: linear {mu_shift:.6f} t, direct {direct_mu:.6f} t')
print('linear refilling (electrons):', row(refill, 6))
print('linear total (electrons):', row(outflow + refill, 6))
print('direct total (electrons):', row(direct, 6))
print(f'remainder ratio, full/half rise = {miss / miss_half:.3f}')

# The same relation with on-site repulsion, by exact diagonalization.
assert np.allclose(interacting_electrons(TEMPERATURE, 0.0)(v)(mu),
                   free(v)(mu), atol=1e-10)
hubbard = interacting_electrons(TEMPERATURE, REPULSION)
mu_U, s_U, local_U, S_U, chi_U, modes_U, error_U = check_relation(
    hubbard, v, MEAN_N)
assert np.allclose(kubo_kernel(v, mu_U, TEMPERATURE, REPULSION), s_U,
                   atol=1e-6)
energy, count, dens = flatten(fock_blocks(v, REPULSION))
p = gibbs(energy - mu_U * count, TEMPERATURE)
variance = p @ count**2 - (p @ count)**2
covariance = (p * count) @ dens - (p @ count) * (p @ dens)
assert np.allclose(covariance / TEMPERATURE, local_U, atol=1e-6)
assert abs(variance / TEMPERATURE - S_U) < 1e-6
print(f'WITH REPULSION U = {REPULSION} t')
print(f'mu = {mu_U:.5f} t, S = {S_U:.5f} 1/t')
print(f'variance of N = {variance:.5f} electrons^2')
print('local softness (1/t):', row(local_U))
print('diagonal of s (1/t):', row(np.diag(s_U)))
print('diagonal of chi (1/t):', row(np.diag(chi_U)))
print(f'largest error of the relation = {error_U:.1e} 1/t')


# Response when the electron number is sharp instead of fixed on average.
def canonical_density(v, U):
    energy, count, dens = flatten(fock_blocks(v, U))
    keep = count == int(MEAN_N)
    return gibbs(energy[keep], TEMPERATURE) @ dens[keep]


print('SHARP ELECTRON NUMBER (canonical)')
for U, reference in ((0.0, chi), (REPULSION, chi_U)):
    sharp = np.array([(canonical_density(v + STEP * e, U)
                       - canonical_density(v - STEP * e, U)) / (2 * STEP)
                      for e in UNIT]).T
    difference = np.abs(sharp - reference).max()
    assert difference > 1e-4
    print(f'U = {U} t: largest difference from chi = {difference:.5f} 1/t')

# Low temperature: a half-filled level against a closed shell.
print(f'INDEPENDENT ELECTRONS AT T = {COLD} t')
cold = independent_electrons(COLD)
for N, filling in ((3.0, [1, 0.5, 0, 0]), (4.0, [1, 1, 0, 0])):
    mu_c = find_mu(cold(v), N)
    s_c = thermal_kernel(v, mu_c, COLD)
    local_c = s_c.sum(axis=1)
    S_c = local_c.sum()
    chi_c, _ = response_fixed_n(cold, v, N)
    relation = -s_c + np.outer(local_c, local_c) / S_c
    limit = -kernel_from_levels(v, np.array(filling, float), np.zeros(SITES))
    assert np.allclose(chi_c, relation, atol=1e-6)
    assert np.allclose(chi_c, limit, atol=1e-5)
    if N == 3.0:
        assert abs(S_c * 2 * COLD - 1) < 1e-6
    else:
        assert S_c < 1e-4 and np.allclose(chi_c, -s_c, atol=1e-5)
    print(f'N = {N}: S = {S_c:.4e} 1/t')
    print('  diagonal of s (1/t):', row(np.diag(s_c)))
    print('  diagonal of chi (1/t):', row(np.diag(chi_c)))

print('every check passed')
```

Output:

```
INDEPENDENT ELECTRONS
site energies (t): -0.60 0.00 0.40 0.00
T = 0.3 t, mean N = 3.0, mu = -0.72368 t
orbital energies (t): -1.64802 -0.75352 0.46326 1.73828
site densities (electrons): 1.01794 0.76406 0.61920 0.59880
s row 1 (1/t): 0.78048 -0.18601 0.01988 0.04145
s row 2 (1/t): -0.18601 0.41582 -0.03922 -0.03016
s row 3 (1/t): 0.01988 -0.03922 0.46254 0.02743
s row 4 (1/t): 0.04145 -0.03016 0.02743 0.74138
local softness (1/t): 0.65580 0.16042 0.47062 0.78009
global softness S = 2.06693 1/t
Fukui function s_i/S (no unit): 0.31728 0.07761 0.22769 0.37742
chi row 1, fixed N (1/t): -0.57241 0.23691 0.12944 0.20606
chi row 2, fixed N (1/t): 0.23691 -0.40337 0.07575 0.09071
chi row 3, fixed N (1/t): 0.12944 0.07575 -0.35538 0.15019
chi row 4, fixed N (1/t): 0.20606 0.09071 0.15019 -0.44696
eigenvalues of s (1/t): 0.33130 0.46367 0.72416 0.88108
eigenvalues of -chi (1/t): 0.00000 0.43029 0.55840 0.78943
largest error of the relation = 1.8e-09 1/t
SITE 1 RAISED BY 0.02 t
linear change at fixed mu (electrons): -0.015610 0.003720 -0.000398 -0.000829
its sum = -0.013116 electrons
mu shift: linear 0.006346 t, direct 0.006353 t
linear refilling (electrons): 0.004161 0.001018 0.002986 0.004950
linear total (electrons): -0.011448 0.004738 0.002589 0.004121
direct total (electrons): -0.011445 0.004734 0.002581 0.004130
remainder ratio, full/half rise = 4.021
WITH REPULSION U = 4.0 t
mu = 0.31520 t, S = 0.90515 1/t
variance of N = 0.27154 electrons^2
local softness (1/t): 0.17805 0.22879 0.23306 0.26524
diagonal of s (1/t): 0.17941 0.25611 0.28862 0.29664
diagonal of chi (1/t): -0.14439 -0.19828 -0.22861 -0.21891
largest error of the relation = 4.6e-10 1/t
SHARP ELECTRON NUMBER (canonical)
U = 0.0 t: largest difference from chi = 0.01842 1/t
U = 4.0 t: largest difference from chi = 0.01996 1/t
INDEPENDENT ELECTRONS AT T = 0.03 t
N = 3.0: S = 1.6667e+01 1/t
  diagonal of s (1/t): 2.26048 0.37781 1.37075 3.53943
  diagonal of chi (1/t): -0.61537 -0.37689 -0.36465 -0.41859
N = 4.0: S = 2.0779e-07 1/t
  diagonal of s (1/t): 0.52366 0.37600 0.38834 0.64661
  diagonal of chi (1/t): -0.52366 -0.37600 -0.38834 -0.64661
every check passed
```
